# Self-Interaction Error of LDA Exchange for a Dirac 1s Density: a program that tests the result

```python
"""
Hartree self-energy and LDA-exchange self-interaction error of a Dirac 1s state.

Result under test (Hartree atomic units, point nucleus of charge Z):
  gamma = sqrt(1 - (Z alpha)^2),  n(r) proportional to r^(2 gamma-2) exp(-2 Z r)
  U   = Z/(2 gamma) * [1 - Gamma(2 gamma+1/2)/(sqrt(pi) Gamma(2 gamma+1))]
  E_x = -S C_x * integral of n^(4/3), the integral being a gamma function
  R   = U + E_x is the residual self-interaction error (exact exchange is -U)
S is the spin factor: 1 (unpolarized), 2^(1/3) (one spin channel), or the
angular average for the local polarization zeta = sqrt(1-(Z alpha cos theta)^2)
that follows from the magnetization psi^dagger beta Sigma psi.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import gamma as Gamma
from pyscf.dft import libxc

alpha = constants.fine_structure
c_light = 1.0 / alpha
keV = constants.physical_constants["Hartree energy in eV"][0] / 1000.0
C_x = 0.75 * (3.0 / np.pi) ** (1.0 / 3.0)
ONE_CHANNEL = 2.0 ** (1.0 / 3.0)


def gamma_of(Z):
    return np.sqrt(1.0 - (Z * alpha) ** 2)


# ---------- derived formulas, energies divided by Z ----------
def hartree_per_Z(g):
    ratio = Gamma(2 * g + 0.5) / (np.sqrt(np.pi) * Gamma(2 * g + 1))
    return (1.0 - ratio) / (2 * g)


def n43_per_Z(g):
    q = (8 * g + 1) / 3.0
    return (2 * (4 * np.pi) ** (-1 / 3) * 0.75 ** q * Gamma(q)
            / Gamma(2 * g + 1) ** (4 / 3))


def spin_function(zeta):
    return 0.5 * ((1 + zeta) ** (4 / 3) + np.maximum(1 - zeta, 0) ** (4 / 3))


def local_spin_factor(g):
    def integrand(cos_theta):
        return spin_function(np.sqrt(1 - (1 - g * g) * cos_theta ** 2))
    return quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-12)[0]


def residual_per_Z(g, treatment):
    factor = {"unpolarized": lambda: 1.0, "one channel": lambda: ONE_CHANNEL,
              "local": lambda: local_spin_factor(g)}[treatment]()
    return hartree_per_Z(g) - factor * C_x * n43_per_Z(g)


# ---------- independent road: Dirac radial functions and quadrature ----------
def dirac_radial(Z, r):
    g = gamma_of(Z)
    large = r ** g * np.exp(-Z * r)
    return large, -(1 - g) / (Z * alpha) * large


def quadrature(Z, scale=1.0):
    """U, integral of n^(4/3), <1/r> for the density scale^3 n(scale r)."""
    t = np.linspace(-45.0, 4.5, 120001)
    h = t[1] - t[0]
    r = np.exp(t) / Z
    large, small = dirac_radial(Z, scale * r)
    radial = large ** 2 + small ** 2
    radial /= trapezoid(radial * r, dx=h)
    density = radial / (4 * np.pi * r ** 2)
    charge = cumulative_trapezoid(radial * r, dx=h, initial=0)
    # electrostatic field energy, plus the field outside the last grid point
    U = 0.5 * trapezoid(charge ** 2 / r, dx=h) + 0.5 / r[-1]
    n43 = trapezoid(4 * np.pi * r ** 3 * density ** (4 / 3), dx=h)
    return U, n43, trapezoid(radial, dx=h)


def spinor_polarization(Z, r, cos_theta):
    """|psi^dagger beta Sigma psi| / psi^dagger psi from explicit matrices."""
    pauli = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]], complex)]
    phi = 0.7
    sin_theta = np.sqrt(1 - cos_theta ** 2)
    unit = [sin_theta * np.cos(phi), sin_theta * np.sin(phi), cos_theta]
    up = np.array([1, 0], complex)
    sigma_r = sum(u * s for u, s in zip(unit, pauli))
    large, small = dirac_radial(Z, r)
    psi = np.concatenate([large * up, 1j * small * (sigma_r @ up)])
    beta_sigma = [np.kron(np.diag([1, -1]), s) for s in pauli]
    m = [np.vdot(psi, M @ psi).real for M in beta_sigma]
    return np.linalg.norm(m) / np.vdot(psi, psi).real


# The radial functions solve the Dirac equations (complex-step derivative).
for Z in (1, 80, 120):
    for r in np.array([0.2, 1.0, 3.0]) / Z:
        G, F = dirac_radial(Z, r)
        step = 1e-20 / Z
        dG, dF = [f.imag / step for f in dirac_radial(Z, r + 1j * step)]
        E = gamma_of(Z) * c_light ** 2
        first = dG - G / r - (E + c_light ** 2 + Z / r) / c_light * F
        second = dF + F / r + (E - c_light ** 2 + Z / r) / c_light * G
        assert abs(first) < 1e-8 * Z * abs(G)
        assert abs(second) < 1e-8 * Z * abs(G)

# Closed forms against quadrature of the Dirac density.
worst = 0.0
for Z in (1, 40, 80, 120, 135):
    g = gamma_of(Z)
    numeric = np.array(quadrature(Z))
    formula = np.array([Z * hartree_per_Z(g), Z * n43_per_Z(g), Z / g])
    worst = max(worst, np.max(np.abs(numeric / formula - 1)))
assert worst < 1e-6

# Uniform scaling multiplies both energies by the same factor.
plain, scaled = quadrature(80), quadrature(80, scale=1.3)
assert abs(scaled[0] / plain[0] - 1.3) < 1e-5
assert abs(scaled[1] / plain[1] - 1.3) < 1e-5

# Local polarization and its angular average from an explicit four-spinor.
# Its lower component has the opposite sign to that of the Dirac eigenstate;
# this sign drops out of psi^dagger psi and psi^dagger beta Sigma psi.
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
for Z in (20, 80, 120):
    for r in (0.1 / Z, 2.0 / Z):
        zeta = np.array([spinor_polarization(Z, r, x) for x in nodes])
        expected = np.sqrt(1 - (Z * alpha * nodes) ** 2)
        assert np.max(np.abs(zeta - expected)) < 1e-10
        average = np.sum(weights * spin_function(zeta))
        assert abs(average - local_spin_factor(gamma_of(Z))) < 1e-6

# Exchange constant and spin function against libxc.
rho = np.array([0.3, 1.0, 5.0])
exc = libxc.eval_xc("LDA,", rho, spin=0)[0]
assert np.allclose(exc, -C_x * rho ** (1 / 3), rtol=1e-7)
exc = libxc.eval_xc("LDA,", np.array([0.8 * rho, 0.2 * rho]), spin=1)[0]
assert np.allclose(exc, -C_x * spin_function(0.6) * rho ** (1 / 3), rtol=1e-7)

# Limits and leading relativistic corrections.
assert abs(hartree_per_Z(1.0) - 5 / 16) < 1e-13
assert abs(hartree_per_Z(1e-5) - 2 * np.log(2)) < 1e-3
x = 0.02
g = np.sqrt(1 - x * x)
slope_U = (hartree_per_Z(g) - 5 / 16) / x ** 2
slope_x = (n43_per_Z(g) / n43_per_Z(1.0) - 1) / x ** 2
coef_U = 3 / 8 * (1 - np.log(2))
coef_x = 4 / 3 * np.log(4 / 3)
assert abs(slope_U / coef_U - 1) < 2e-3
assert abs(slope_x / coef_x - 1) < 2e-3
x = 1e-3   # next term is smaller only by x^(2/3), hence the 1 % tolerance
slope_S = (1 - local_spin_factor(np.sqrt(1 - x * x)) / ONE_CHANNEL) / x ** 2
assert abs(slope_S * 9 - 1) < 1e-2

# Trend of the fraction R/U with Z.
treatments = ("unpolarized", "one channel", "local")
Z_all = np.arange(1, 138)
fraction = {k: np.array([residual_per_Z(gamma_of(Z), k)
                         / hartree_per_Z(gamma_of(Z)) for Z in Z_all])
            for k in treatments}
assert np.all(np.diff(fraction["unpolarized"][:100]) < 0)
assert np.all(np.diff(fraction["one channel"][:100]) < 0)
assert np.all(np.diff(fraction["local"][:80]) > 0)

# Sign change of R close to Z alpha = 1, confirmed by quadrature.
crossing = {}
scan = np.linspace(1e-3, 0.999, 300)
for k in treatments:
    values = np.array([residual_per_Z(g, k) for g in scan])
    changes = np.where(values[:-1] * values[1:] < 0)[0]
    assert len(changes) == 1 and values[0] < 0 < values[-1]
    i = changes[0]
    g0 = brentq(lambda g: residual_per_Z(g, k), scan[i], scan[i + 1])
    Z0 = np.sqrt(1 - g0 * g0) / alpha
    S0 = {"unpolarized": 1.0, "one channel": ONE_CHANNEL,
          "local": local_spin_factor(g0)}[k]
    U0, n43_0, _ = quadrature(Z0)
    assert abs(U0 - S0 * C_x * n43_0) < 1e-5 * Z0
    crossing[k] = (g0, Z0)

# ---------- printed numbers ----------
print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"C_x = {C_x:.6f}, 2^(1/3) = {ONE_CHANNEL:.6f}")
print(f"largest relative quadrature deviation = {worst:.1e}")
print(f"coefficient of (Z alpha)^2 in U/Z = {coef_U:.5f} hartree")
print(f"relative (Z alpha)^2 growth of U = {coef_U * 16 / 5:.5f}")
print(f"relative (Z alpha)^2 growth of E_x at fixed S = {coef_x:.5f}")
print(f"same with local polarization = {coef_x - 1 / 9:.5f}")
print(f"limit of U/Z for gamma -> 0 = {2 * np.log(2):.5f} hartree")

Z = 80
g = gamma_of(Z)
S = local_spin_factor(g)
U = Z * hartree_per_Z(g)
n43 = Z * n43_per_Z(g)
print("Worked example, Z = 80")
print(f"Z alpha = {Z * alpha:.6f}, gamma = {g:.6f}")
print(f"<1/r> = {Z / g:.4f} bohr^-1")
bracket_ratio = Gamma(2 * g + 0.5) / (np.sqrt(np.pi) * Gamma(2 * g + 1))
print(f"gamma-function ratio in U = {bracket_ratio:.6f}")
print(f"U = {U:.4f} hartree = {U * keV:.4f} keV")
print(f"q = {(8 * g + 1) / 3:.6f}")
print(f"integral of n^(4/3) = {n43:.4f} bohr^-1")
print(f"local spin factor S = {S:.6f}")
for name, factor in zip(treatments, (1.0, ONE_CHANNEL, S)):
    Ex = -factor * C_x * n43
    R = U + Ex
    print(f"{name}: E_x = {Ex:.4f}, R = {R:.4f} hartree")
    print(f"   R = {R * keV:.4f} keV, R/U = {100 * R / U:.2f} %")
U_nr, n43_nr = Z * hartree_per_Z(1.0), Z * n43_per_Z(1.0)
print(f"nonrelativistic U = {U_nr:.4f} hartree")
print(f"nonrelativistic R, unpolarized = {U_nr - C_x * n43_nr:.4f} hartree")
print(f"nonrelativistic R, polarized = "
      f"{U_nr - ONE_CHANNEL * C_x * n43_nr:.4f} hartree")

print("Trend: U and R in hartree (unpolarized, one channel, local)")
print("  Z   gamma        U    R_unp    R_one    R_loc")
for Z in (1, 20, 40, 60, 80, 100, 120):
    g = gamma_of(Z)
    R = [Z * residual_per_Z(g, k) for k in treatments]
    print(f"{Z:3d} {g:.5f} {Z * hartree_per_Z(g):8.4f} "
          f"{R[0]:8.4f} {R[1]:8.4f} {R[2]:8.4f}")
print("Trend: R/U in percent (unpolarized, one channel, local)")
for Z in (1, 20, 40, 60, 80, 100, 120):
    f = [100 * fraction[k][Z - 1] for k in treatments]
    print(f"{Z:3d} {f[0]:7.2f} {f[1]:7.2f} {f[2]:7.2f}")
Z_top = Z_all[np.argmax(fraction["local"])]
print(f"local R/U is largest at integer Z = {Z_top}: "
      f"{100 * fraction['local'].max():.2f} %")
for k in treatments:
    print(f"R = 0, {k}: gamma = {crossing[k][0]:.4f}, Z = {crossing[k][1]:.2f}")
print("all good")
```

It prints:

```
fine-structure constant alpha = 0.007297353
C_x = 0.738559, 2^(1/3) = 1.259921
largest relative quadrature deviation = 2.8e-07
coefficient of (Z alpha)^2 in U/Z = 0.11507 hartree
relative (Z alpha)^2 growth of U = 0.36822
relative (Z alpha)^2 growth of E_x at fixed S = 0.38358
same with local polarization = 0.27246
limit of U/Z for gamma -> 0 = 1.38629 hartree
Worked example, Z = 80
Z alpha = 0.583788, gamma = 0.811906
<1/r> = 98.5336 bohr^-1
gamma-function ratio in U = 0.410398
U = 29.0478 hartree = 0.7904 keV
q = 2.498416
integral of n^(4/3) = 26.9976 bohr^-1
local spin factor S = 1.223874
unpolarized: E_x = -19.9393, R = 9.1085 hartree
   R = 0.2479 keV, R/U = 31.36 %
one channel: E_x = -25.1220, R = 3.9258 hartree
   R = 0.1068 keV, R/U = 13.51 %
local: E_x = -24.4032, R = 4.6446 hartree
   R = 0.1264 keV, R/U = 15.99 %
nonrelativistic U = 25.0000 hartree
nonrelativistic R, unpolarized = 7.9807 hartree
nonrelativistic R, polarized = 3.5570 hartree
Trend: U and R in hartree (unpolarized, one channel, local)
  Z   gamma        U    R_unp    R_one    R_loc
  1 0.99997   0.3125   0.0998   0.0445   0.0445
 20 0.98929   6.2997   2.0096   0.8945   0.9060
 40 0.95645  12.9147   4.1100   1.8214   1.9094
 60 0.89905  20.2609   6.4159   2.8173   3.1119
 80 0.81191  29.0478   9.1085   3.9258   4.6446
100 0.68373  40.8707  12.5424   5.1793   6.7071
120 0.48289  61.2886  17.6212   6.2711   9.5306
Trend: R/U in percent (unpolarized, one channel, local)
  1   31.92   14.23   14.23
 20   31.90   14.20   14.38
 40   31.82   14.10   14.78
 60   31.67   13.91   15.36
 80   31.36   13.51   15.99
100   30.69   12.67   16.41
120   28.75   10.23   15.55
local R/U is largest at integer Z = 102: 16.42 %
R = 0, unpolarized: gamma = 0.0348, Z = 136.95
R = 0, one channel: gamma = 0.2026, Z = 134.19
R = 0, local: gamma = 0.1213, Z = 136.02
all good
```
